# Examination question with solution: a ball on a wafer as a thermal contact

## Question

A ball of a model semiconductor is pressed by a force $F$ on a flat wafer of the same semiconductor. Heat crosses through the circular contact spot of radius $a$ alone. Assumed material parameters are the thermal conductivity $k$ = 100 W/(m K), a single phonon mean free path $\Lambda$ = 30 nm, and the reduced elastic modulus $E^*$ = 80 GPa. Two cases are given:

- **Large ball:** radius $r$ = 1 mm, force 1 N.
- **Small ball:** radius $r$ = 1000 nm, force 2 × 10⁻⁶ N.

Predict how the contact resistance $R$ (temperature difference between the bodies far from the spot, divided by heat flow) responds to each change, first by reasoning and then by calculation.

- **A.** The force is made eight times larger.
- **B.** Added scattering halves $\Lambda$ in both bodies, at fixed heat capacity per volume $C$, phonon speed $v$ and $E^*$.
- **C.** The original force is shared equally by eight identical balls, thermally in parallel and far apart.
- **D.** For the large ball, the wafer's conductivity falls to $k/4$, at the same $E^*$.
- **E.** The large ball is removed. Its spot on the original wafer, first held at uniform temperature, now receives the same total heat at uniform flux. The resistance of the wafer is defined by the spot's mean temperature rise.

## Solution

### The resistance before any change

**Premises.** The contact is elastic and frictionless, with $a\ll r$, so each body acts as a half-space. The interface transmits every phonon, and $C$, $v$ and $k$ are constant over the temperature difference.

**Spot radius.** Hertz's law gives

$$a=\left(\frac{3Fr}{4E^*}\right)^{1/3}.$$

**Diffusive limit, $a\gg\Lambda$.** In one half-space, use $\rho=\sqrt{a^2+s^2}\,\sin\theta$ and $z=s\cos\theta$, where $\rho$ is the distance from the axis and $z$ the depth. The surface $s=0$ is the spot. A temperature depending on $s$ alone satisfies Laplace's equation if $(a^2+s^2)\,dT/ds$ is constant, and it leaves the surface outside the spot insulated. The heat flow is $Q=-2\pi k(a^2+s^2)\,dT/ds$, hence

$$R_{\text{half}}=\int_0^\infty\frac{ds}{2\pi k(a^2+s^2)}=\frac{1}{4ka}.$$

Both half-spaces have the same flux profile over the spot, so their solutions join there. For conductivities $k_1$ and $k_2$ the resistances add:

$$R_d=\frac{1}{4k_1a}+\frac{1}{4k_2a}=\frac{1}{2k_sa},\qquad k_s=\frac{2k_1k_2}{k_1+k_2}.$$

For equal bodies, $R_d=1/(2ka)$.

**Ballistic limit, $a\ll\Lambda$.** Isotropic phonons from each body carry a one-way flux $CvT/4$, up to a common constant that cancels. The conductance is therefore $\pi a^2Cv/4$. With $k=Cv\Lambda/3$,

$$R_b=\frac{4}{\pi a^2Cv}=\frac{4\Lambda}{3\pi ka^2}.$$

**Between the limits.** The model adopts a Wexler-type sum with unit weights:

$$R=R_d+R_b=\frac{1+\beta}{2ka},\qquad \beta=\frac{R_b}{R_d}=\frac{8\Lambda}{3\pi a}.$$

| | Large ball | Small ball |
|---|---|---|
| $a$ in nm | 2.11 × 10⁴ | 26.6 |
| $\beta$ | 0.00121 | 0.959 |
| $R$ in K/W | 237 | 3.69 × 10⁵ |

The large ball is close to the diffusive limit. For the small ball, both terms matter.

### A. Eight times the force

**Reasoning.** Since $a\propto F^{1/3}$, the spot radius doubles. The diffusive term halves and the ballistic term falls to a quarter. The resistance falls, by a larger factor for the small ball.

**Calculation.**

$$\frac{R'}{R}=\frac{\tfrac12+\tfrac14\beta}{1+\beta}=\frac{2+\beta}{4(1+\beta)}.$$

This is 0.500 for the large ball and 0.378 for the small one, whose resistance becomes 1.39 × 10⁵ K/W.

For a small change of force, the conductance $G=1/R$ obeys

$$\frac{d\ln G}{d\ln F}=\frac{1+2\beta}{3(1+\beta)}.$$

The exponent runs from $1/3$ in the diffusive limit to $2/3$ in the ballistic limit. For the small ball it is 0.496.

### B. Half the mean free path

**Reasoning.** The conductivity $k=Cv\Lambda/3$ halves, so the diffusive term doubles. The ballistic term contains $\Lambda/k=3/(Cv)$, which does not change. The resistance rises, by a smaller factor for the small ball.

**Calculation.**

$$\frac{R'}{R}=\frac{2+\beta}{1+\beta}.$$

This is 2.00 for the large ball and 1.51 for the small one, whose resistance becomes 5.57 × 10⁵ K/W. Halving $k$ in $R_b$ while keeping the old $\Lambda$ would wrongly double the ballistic term too.

### C. The same force shared by eight balls

**Reasoning.** Each ball carries $F/8$ and has a spot of radius $a/2$. Its diffusive term doubles and its ballistic term quadruples. Eight parallel paths then divide the resistance by eight. The total falls to a quarter in the diffusive limit and to a half in the ballistic limit.

**Calculation.**

$$\frac{R'}{R}=\frac18\,\frac{2+4\beta}{1+\beta}=\frac{1+2\beta}{4(1+\beta)}.$$

This is 0.250 for the large ball and 0.372 for the small one.

Comparison with A shows that sharing the original force lowers $R$ more than raising the force on one ball if $1+2\beta<2+\beta$, that is, if $\beta<1$. Both cases meet this condition.

### D. A less conducting wafer

**Reasoning.** For the large ball the ballistic term is dropped. Ball and wafer each supply half of the original $R_d$. The wafer's half becomes four times larger, while the ball's half stays. The resistance rises, but by less than a factor of four.

**Calculation.** With $k_1=k$ and $k_2=k/4$, the mean is $k_s=2k/5$, so

$$\frac{R_d'}{R_d}=\frac12+\frac42=\frac52.$$

The diffusive resistance rises from 237 to 593 K/W. In the opposite direction, $k_2\to\infty$ could at best halve $R_d$, because the ball's share remains.

### E. Uniform flux instead of uniform temperature

**Reasoning.** By Thomson's theorem, for a given total heat flow through the spot, the integral of flux times temperature rise is smallest when the spot is isothermal. At uniform flux this integral equals $Q$ times the mean temperature rise. The resistance must therefore rise.

**Calculation.** A surface point source $dQ$ raises the temperature at distance $d$ by $dQ/(2\pi kd)$. Integrating a uniform flux $q$ over the spot gives

$$T(\rho)=\frac{2qa}{\pi k}\,\mathcal E\!\left(\frac{\rho^2}{a^2}\right),\qquad \mathcal E(m)=\int_0^{\pi/2}\sqrt{1-m\sin^2\varphi}\,d\varphi.$$

Since $\int_0^1x\,\mathcal E(x^2)\,dx=2/3$, the mean rise is $8qa/(3\pi k)$. Division by $Q=\pi a^2q$ gives

$$R_{\text{flux}}=\frac{8}{3\pi^2ka},\qquad \frac{R_{\text{flux}}}{R_{\text{half}}}=\frac{32}{3\pi^2}.$$

The wafer's resistance rises by 8.08 percent, from 119 to 128 K/W.

### Summary of the responses

| Change | Sign of change in $R$ | Factor, large ball | Factor, small ball |
|---|---|---|---|
| A. Force times eight | − | 0.500 | 0.378 |
| B. $\Lambda$ halved | + | 2.00 | 1.51 |
| C. Force shared by eight balls | − | 0.250 | 0.372 |
| D. Wafer at $k/4$ | + | 5/2 | not asked |
| E. Uniform flux, wafer alone | + | 1.08 | not asked |